# Electrophoretic Mobility of a Sphere from Two Linear Radial Problems

## 1. What dimensions and symmetry fix

A rigid, non-conducting sphere of radius $a$ carries a uniform potential $\zeta$ at its slip plane. It sits in an unbounded electrolyte and a weak uniform field $E$ along the polar axis. To first order in $E$ no other vector is present, so the sphere moves with velocity $U=\mu E$. The mobility $\mu$ can depend on the permittivity $\varepsilon$ and viscosity $\eta$ of the liquid, on $kT$, $e$, $a$ and $\zeta$, and on the valence $z_i$, bulk density $n_i$ and diffusivity $D_i$ of each ion.

The natural potential is $kT/e$. A field drives a charged layer at a speed of order $\varepsilon\,(\text{potential})\,E/\eta$, so $\varepsilon kT/(\eta e)$ has the dimension of a mobility. We therefore write

$$\mu=\frac{\varepsilon kT}{\eta e}\,M\!\left(\frac{e\zeta}{kT},\ \kappa a,\ z_i,\ w_i,\ p_i\right),\qquad \kappa^2=\frac{e^2}{\varepsilon kT}\sum_i n_iz_i^2,$$

$$w_i=\frac{n_iz_i^2}{\sum_j n_jz_j^2},\qquad p_i=\frac{\varepsilon (kT)^2}{\eta e^2D_i}.$$

Here $1/\kappa$ is the Debye length and $p_i$ is a reduced ion drag. Dimensions alone would also admit the ratio $e^2/(\varepsilon kTa)$ and the relative permittivity of the particle; the mean-field equations of Section 2 show that neither enters.

Symmetry also fixes the angles: a scalar linear in $E$ is a radial function times $E\cos\theta$. In the frame of the sphere we write

$$u_r=-\frac{2h}{r}E\cos\theta,\qquad u_\theta=\frac1r\frac{d(rh)}{dr}E\sin\theta .$$

This flow is incompressible. The radial part of its divergence is $-2(rh)'E\cos\theta/r^2$, and the polar part is $+2(rh)'E\cos\theta/r^2$. Far away the liquid moves at $-U$, so $\mu=\lim 2h/r$.

## 2. The radial equations

Ions are treated as ideal points in a mean potential, with uniform $\varepsilon$ and $\eta$. With $y=e\psi/kT$ and $x=r/a$, the equilibrium densities are $n_iB_i$, where $B_i=e^{-z_iy}$. Since $n_iz_i/\sum_j n_jz_j^2=w_i/z_i$, Poisson's equation becomes

$$y''+\frac2x y'=-(\kappa a)^2\sum_i\frac{w_i}{z_i}B_i,\qquad y(1)=\frac{e\zeta}{kT},\quad y(\infty)=0. \tag{1}$$

**Forces.** Let $N_i$ be the full density of ion $i$ and $\mu_i=z_ie\psi+kT\ln N_i$ its electrochemical potential, up to a constant. Then $\sum N_i\nabla\mu_i=\rho\nabla\psi+kT\nabla\sum N_i$, where $\rho$ is the charge density. The Stokes equation $\eta\nabla^2\mathbf u=\nabla P_h+\rho\nabla\psi$ becomes

$$\eta\nabla^2\mathbf u=\nabla\Big(P_h-kT\sum N_i\Big)+\sum N_i\nabla\mu_i .$$

At equilibrium $\nabla\mu_i=0$, so to first order the last sum is $\sum n_iB_i\nabla\delta\mu_i$. The perturbed electric potential has disappeared from it. The ion-flux condition at the wall also involves $\delta\mu_i$ alone, and far away $\delta\mu_i\to-z_ieEr\cos\theta$. The permittivity of the particle therefore has no place to enter.

**Ions.** Put $\delta\mu_i=-z_ie\phi_i(r)E\cos\theta$ and $\lambda_i=kT/D_i$. Conservation requires $\nabla\cdot[n_iB_i(\mathbf u-\nabla\delta\mu_i/\lambda_i)]=0$. Because $dB_i/dr=-z_iB_i\,dy/dr$ and $\nabla\cdot\mathbf u=0$,

$$\nabla^2\delta\mu_i=z_i\frac{dy}{dr}\frac{\partial\delta\mu_i}{\partial r}-\lambda_iz_i\frac{dy}{dr}u_r .$$

The Laplacian of $f(r)\cos\theta$ is $\mathcal L f\cos\theta$, with $\mathcal L=d^2/dr^2+(2/r)d/dr-2/r^2$. Division by $-z_ieE\cos\theta$ gives

$$\mathcal L\phi_i=\frac{dy}{dr}\left(z_i\frac{d\phi_i}{dr}-\frac{2\lambda_i}{e}\frac hr\right).$$

**Flow.** The vorticity has the azimuthal component

$$\frac1r\left[\frac{\partial(ru_\theta)}{\partial r}-\frac{\partial u_r}{\partial\theta}\right]=\left(h''+\frac{2h'}r-\frac{2h}{r^2}\right)E\sin\theta=\mathcal Lh\,E\sin\theta .$$

The curl of the Stokes equation removes the gradient. On an azimuthal vector $f(r)\sin\theta$ the vector Laplacian again acts as $\mathcal L$. The driving term is $\nabla(n_iB_i)\times\nabla\delta\mu_i$, whose azimuthal component is $(-z_in_iB_i\,dy/dr)(z_ie\phi_iE\sin\theta)/r$. Therefore

$$\eta\,\mathcal L(\mathcal Lh)=-\frac er\frac{dy}{dr}\sum_i n_iz_i^2B_i\phi_i .$$

**Scaling.** Set $\phi_i=a\Phi_i$ and $h=a(\varepsilon kT/\eta e)H$. From here on, primes and $L=d^2/dx^2+(2/x)d/dx-2/x^2$ refer to $x$. The factor $\lambda_i\varepsilon kT/(\eta e^2)$ in the ion equation is $p_i$. In the flow equation the constants combine to $e^2a^2\sum n_jz_j^2/(\varepsilon kT)=(\kappa a)^2$:

$$L\Phi_i=y'\left(z_i\Phi_i'-2p_i\frac Hx\right), \tag{2}$$

$$L(LH)=g,\qquad g=-(\kappa a)^2\frac{y'}x\sum_i w_iB_i\Phi_i. \tag{3}$$

At the surface there is neither slip nor ion flux, so $H=H'=\Phi_i'=0$ at $x=1$.

## 3. The far field and the two problems

Outside the double layer $y'$ is exponentially small. Since $Lx^s=(s-1)(s+2)x^{s-2}$, the equation $L\Phi=0$ has the solutions $x$ and $x^{-2}$, and $L(LH)=0$ has in addition $1$ and $x^3$. The last grows faster than a uniform stream and is excluded:

$$H=C_1x+C_2+\frac{C_3}{x^2},\qquad \Phi_i=Ax+\frac{b_i}{x^2}.$$

The coefficient $C_2$ measures the total force on the sphere and its ion cloud. The $C_1$ term is a uniform stream without stress. The $C_3$ term has stress falling as $r^{-4}$, which gives nothing over a surface of area $\sim r^2$. The Maxwell stress gives nothing either, because the equilibrium field with which the perturbed field would be multiplied has died out. The scale follows from an uncharged sphere in unit stream, $H=\tfrac12x-\tfrac34+\tfrac1{4x^2}$: there $C_2=-\tfrac34$ corresponds to the Stokes drag $6\pi\eta aU$.

Equations (2) and (3) are linear in $(H,\Phi_i)$ once $y$ is known, which permits a division into two problems:

- Problem 1: the sphere is moved without an applied field, $C_1=\tfrac12$, $A=0$.
- Problem 2: the sphere is held in the field, $C_1=0$, $A=1$.

A freely moving sphere is $M$ times the first solution plus the second, because $\mu=\lim2h/r$ means $H\to Mx/2$. The total force must vanish, so

$$M=-\frac{C_2^{(2)}}{C_2^{(1)}} . \tag{4}$$

## 4. Discretization

To read $C_2$ without subtracting large terms, put $LH=W/x^2$. Then

$$L\frac W{x^2}=\frac{W''}{x^2}-\frac{4W'}{x^3}+\frac{6W}{x^4}+\frac{2W'}{x^3}-\frac{4W}{x^4}-\frac{2W}{x^4}=\frac{1}{x^2}\left(W''-\frac{2W'}x\right),$$

and (3) becomes $W''-2W'/x=x^2g$. Since $L\,1=-2/x^2$, the far value is $W=-2C_2$, a constant. At an outer radius $R$ the power laws give

$$W'=0,\qquad H'+\frac{2H}R+\frac WR=3C_1,\qquad \Phi_i'+\frac{2\Phi_i}R=3A .$$

In the second condition $C_3$ cancels, which leaves $3C_1+2C_2/R$ on the right; since $2C_2/R=-W/R$, this term appears on the left as $+W/R$. The conditions hold for any $R$ at which $y$ is negligible, so the slow $x^{-2}$ tails need not be followed outwards.

The grid must resolve a wall layer that thins as $|\zeta|$ grows. With $\tau_j=-\cos(\pi j/N)$ and $t_j=(1+\tau_j)/2$, the points are

$$x_j=1+\frac{25}{\kappa a}\,\frac{e^{5t_j}-1}{e^5-1},\qquad j=0,\dots,N .$$

The derivative of the interpolating polynomial is a matrix. For barycentric weights $v_j=(-1)^j/c_j$, with $c_j=2$ at the ends and 1 elsewhere, differentiation of the Lagrange polynomials gives

$$D_{ij}=\frac{v_j/v_i}{\tau_i-\tau_j}\quad(i\neq j),\qquad D_{ii}=-\sum_{j\ne i}D_{ij}.$$

The diagonal follows because a constant has zero derivative. The $x$-derivative is $2D$ with row $i$ divided by $dx/dt$ at $t_i$.

The algorithm has three stages.

1. Solve (1) by Newton's method. If $F$ is the left side minus the right side, the correction obeys
$$\delta y''+\frac2x\delta y'-(\kappa a)^2\sum_iw_iB_i\,\delta y=-F .$$
At $R$ the screened form $e^{-\kappa ax}/x$ gives $y'=-(\kappa a+1/R)y$.
2. Assemble the equations for $H$, $W$ and all $\Phi_i$ in one matrix. The end rows of the $H$ block carry $H(1)=0$ and the outer condition on $H$; those of the $W$ block carry $H'(1)=0$ and $W'(R)=0$.
3. Solve with two right-hand sides, which differ in the outer values $3C_1$ and $3A$, and apply (4).

For two ion species and $N=90$ the matrix has $4\times91=364$ rows.

## 5. Two identities that expose errors

Agreement between two grids does not reveal a wrong coefficient. Two integral relations help, each within limits. The first ties the ion equations to the flow equation and fails if the factor of the $z_i$ term or of the drag term in (2) is wrong. It does not see an error in the $-2/x^2$ term of $L\Phi_i$, which cancels in the derivation, nor a wrong value of $p_i$ used throughout. The second holds for any $g$, so it tests only the solution of (3) and the reading of the force. Both hold for any profile $y$, so neither detects an error in (1).

**Reciprocity.** Equation (2) can be written $(x^2B_i\Phi_i')'=2B_i\Phi_i-2p_ixy'B_iH$. Write it for problems 1 and 2, multiply crosswise and subtract; the terms $2B_i\Phi_i$ cancel. Multiplying by $w_i/p_i$, summing, and using the definition of $g$,

$$\sum_i\frac{w_i}{p_i}\left[x^2B_i\big(\Phi_i^{(1)}\Phi_i^{(2)\prime}-\Phi_i^{(2)}\Phi_i^{(1)\prime}\big)\right]'=\frac{2x^2}{(\kappa a)^2}\big(g^{(1)}H^{(2)}-g^{(2)}H^{(1)}\big).$$

With $K=LH$ and $g=LK$, the right side is also a derivative. For any $u,v$ one has $x^2(uLv-vLu)=[x^2(uv'-vu')]'$, and the product $K^{(1)}K^{(2)}$ cancels:

$$x^2(g^{(1)}H^{(2)}-g^{(2)}H^{(1)})=\left[x^2\big(H^{(2)}K^{(1)\prime}-K^{(1)}H^{(2)\prime}-H^{(1)}K^{(2)\prime}+K^{(2)}H^{(1)\prime}\big)\right]'.$$

Integrate from the surface, where all brackets vanish. Far away $K=-2C_2/x^2$ and $H^{(1)}\to x/2$. The last two terms of the flow bracket give $-2C_2^{(2)}-C_2^{(2)}$, and the first two vanish. The ion bracket gives $b_i^{(1)}+2b_i^{(1)}$. Hence

$$C_2^{(2)}=-\frac{(\kappa a)^2}{2}\sum_i\frac{w_i}{p_i}\,b_i^{(1)} . \tag{5}$$

The force on a sphere held in a field is thus fixed by the ion dipoles created when the sphere is moved without one.

**Mobility as an integral.** Let $S=\tfrac12x-\tfrac34+\tfrac1{4x^2}$ be the uncharged Stokes flow, with $LS=T=3/(2x^2)$ and $LT=0$. For the force-free combination,

$$x^2Sg=\left[x^2(SK'-KS'+TH'-HT')\right]'.$$

The surface terms vanish. At infinity $K$ is exponentially small and $H\to Mx/2$, so the bracket tends to $\tfrac34M+\tfrac32M=\tfrac94M$. Therefore

$$M=\frac49\int_1^\infty x^2Sg\,dx=\frac19\int_1^\infty(1-3x^2+2x^3)\,g\,dx. \tag{6}$$

The integrand uses $y$ and the force-free $\Phi_i=M\Phi_i^{(1)}+\Phi_i^{(2)}$, so $M$ appears on both sides. The dependence is weak: in the example of Section 7 the right side is $-0.0121M-1.7642$. Solving this linear relation gives $M$ without reading the force at the outer boundary.

## 6. The low-potential limit

When $\zeta\to0$ the right side of (2) is of higher order, so $L\Phi_i=0$ and $\Phi_i=x+1/(2x^2)$. Equation (1) gives $y=y_0e^{-k(x-1)}/x$, where $k=\kappa a$ and $y_0=e\zeta/kT$. With $B_i=1$ and $\sum w_i=1$, (6) becomes $M=-(k^2/9)\int_1^\infty q\,y'dx$, where

$$q=(1-3x^2+2x^3)\Big(1+\frac1{2x^3}\Big)=2x^3-3x^2+2-\frac3{2x}+\frac1{2x^3}.$$

Since $q(1)=0$, integration by parts gives

$$\frac M{y_0}=\frac{k^2e^k}{9}\int_1^\infty\Big(6x-6+\frac3{2x^3}-\frac3{2x^5}\Big)e^{-kx}dx=\frac23+\frac{k^2e^k}6(E_3-E_5),$$

with $E_n(k)=\int_1^\infty x^{-n}e^{-kx}dx$. Two uses of $nE_{n+1}=e^{-k}-kE_n$ give $k^2E_3=(k-3)e^{-k}+12E_5$ and $k^2E_5=(k-5)e^{-k}+30E_7$. Substitution yields Henry's formula,

$$M=y_0f(\kappa a),\qquad f(k)=1-e^k\,[5E_7(k)-2E_5(k)]. \tag{7}$$

For $k\to0$, $E_n\to1/(n-1)$ and $f\to\tfrac23$, the Hückel value. For $k\to\infty$, $e^kE_n\approx1/k$ and $f\to1$, the Smoluchowski value. At $e\zeta/kT=0.01$ the solver gives $M/y_0=0.667030$, $0.684442$, $0.835180$ and $0.972299$ for $\kappa a=0.1$, 1, 10 and 100. Henry's function agrees within $2\times10^{-6}$ in each case.

The approach to (7) is also predictable. In a symmetric electrolyte $\sum w_iz_i=0$, which removes the $y^2$ term from (1). The first corrections to $B_i$ and $\Phi_i$ are proportional to $z_i$ and cancel in $g$; the drag term in (2) is already of second order, because $H$ and $y'$ are each of first order. The relative deviation from Henry should therefore grow as $\zeta^2$. Doubling $e\zeta/kT$ from 0.1 to 0.2 multiplies it by 4.000.

## 7. A silica abrasive

Colloidal silica serves as an abrasive in cobalt polishing. Take $a=50$ nm, $\zeta=-70$ mV and 1.0 mM KNO$_3$ in near-neutral water at 298.15 K. These are rough typical values, as are the diffusivities $2.0\times10^{-5}$ (K$^+$) and $1.9\times10^{-5}$ cm$^2$/s (NO$_3^-$). The Debye length is 9.62 nm, so

$$\kappa a=\frac{50}{9.62}=5.20,\qquad y_0=\frac{-70}{25.693}=-2.7245 .$$

The two linear problems give $C_2^{(1)}=-0.759101$ and $C_2^{(2)}=-1.323140$. From (4),

$$M=-\frac{-1.323140}{-0.759101}=-1.74304 ,$$

$$\mu=-1.74304\times2.0065\times10^{-4}=-3.50\times10^{-4}\ \text{cm}^2/\text{Vs}=-3.50\times10^{-8}\ \text{m}^2/\text{Vs}.$$

The first coefficient exceeds the Stokes value in size by 1.2%: moving the sphere disturbs its ion cloud, which pulls back.

In units of $10^{-4}$ cm$^2$/Vs, Henry's formula gives $-4.24$, which is 21% too large in magnitude relative to the full result. Smoluchowski's gives $-5.47$, too large by 56%. Hückel's gives $-3.64$, too large by only 4%, although $\kappa a=5.2$ is far from its regime; the closeness is accidental.

The cause of Henry's error can be isolated. Keep the nonlinear $y$ but insert the undistorted $\Phi_i=x+1/(2x^2)$ in (6): the result is $-4.31$, close to Henry. Restoring the distortion lowers the magnitude by 19%, to $-3.50$. The loss is therefore due to relaxation, the deformation of the ion cloud by field and flow.

At other zeta potentials, with all else fixed, the mobility is:

| $\zeta$ (mV) | full | Henry |
|---:|---:|---:|
| −25 | −1.48 | −1.52 |
| −50 | −2.75 | −3.03 |
| −100 | −4.12 | −6.06 |
| −150 | −4.24 | −9.09 |
| −200 | −4.05 | −12.13 |
| −250 | −3.92 | −15.16 |

The magnitude peaks at 4.28 near $-131$ mV. The rows beyond about $-100$ mV show the behaviour of the model, not of silica in water: by the estimates of Section 8 the assumption of uniform viscosity fails there, and from about $-200$ mV the wall layer is also too crowded for point ions.

## 8. Error analysis

**Numerical error.** From (4), a small relative error in $M$ is the difference of those in the two force coefficients. Relation (5) reproduces $C_2^{(2)}=-1.323140$ to all printed digits, and (6) returns $M=-1.743035$. A separate solution of the whole nonlinear boundary-value problem, with $C_2=0$ imposed and no division into two parts, gives the same value. Raising $N$ from 90 to 120 changes $M$ by less than one part in $10^6$, both at $-70$ mV and at $-250$ mV. Cutting the domain at 25 Debye lengths neglects sources that have decayed as $e^{-25}$; because the weight in (6) grows as $x^3$, the relative effect on $M$ is about $200\,e^{-25}\approx3\times10^{-9}$.

**Inversion error.** A measured mobility is normally wanted for its $\zeta$. Converting $-3.50$ by Smoluchowski's formula returns $-45$ mV, and by Henry's $-58$ mV, in place of $-70$ mV. The full relation must be inverted, and its slope sets the error. The values at $-50$, $-70$ and $-100$ mV give a slope near $0.031$ (in $10^{-4}$ cm$^2$/Vs per mV) at $-70$ mV. A 1% error in mobility, 0.035, then becomes about 1.1 mV, or 1.6% of $\zeta$. At the maximum the slope vanishes and linear error propagation fails. Because the magnitude falls again beyond it, the inverse is not unique within the model: a mobility of $-4.2$ is reached once between $-100$ and $-131$ mV and again between $-150$ and $-200$ mV.

**Model error.** This is far larger than the numerical error. One assumption open to doubt is that no current flows behind the slip plane. Suppose $\Gamma$ counterions per area are mobile there, with their bulk drag. In steady state the divergence of their surface flux plus the normal flux into the liquid is zero. The surface Laplacian of $\cos\theta$ is $-2\cos\theta/a^2$, so

$$\frac{2\Gamma}{a^2}\phi-n_w\frac{d\phi}{dr}=0\quad\Rightarrow\quad\Phi'(1)=2\delta\,\Phi(1),\qquad\delta=\frac{\Gamma}{n_wa},$$

where $n_w$ is the counterion density at the wall. If this layer holds as much mobile charge as the diffuse layer, 0.76 µC/cm$^2$, then $\delta=0.104$ and the mobility becomes $-3.10$, smaller in magnitude by 11%.

Other effects can be sized:

- The wall field is 0.11 MV/cm. With a rough viscoelectric coefficient of $10^{-15}$ m$^2$/V$^2$, the viscosity at the wall rises by 12%. This is a local figure. Putting the field-dependent viscosity into the flow equations lowers the magnitude of the mobility by about 2%, to $-3.41$, or to $-3.43$ if the ion drag rises with the viscosity. The same estimate gives a wall rise of 40% at $-100$ mV, 128% at the maximum and about 400% at the second root of $-4.2$. The magnitude at $-131$ mV then falls to between 3.9 and 4.1, so the height of the maximum and the second branch are not quantitative.
- Counterions, counted as 0.6 nm cubes, fill 0.2% of the volume at the wall, 2% at the mobility maximum, 31% at $-200$ mV and more than the whole volume at $-250$ mV, where point ions no longer describe the layer. The mobility responds weakly to this: a lattice-gas correction for such cubes raises its magnitude by 0.1% at the maximum, 0.7% at $-200$ mV and 1.4% at $-250$ mV.
- For 20 V/cm, $eEa/kT=0.004$, which supports linearity in $E$.

**The real slurry.** A polishing slurry can also contain oxidizers, complexing agents and inhibitors, and more salt than 1 mM; the example describes a dilute, low-salt sample. At 1 vol% solids the particles' own counterions amount to 5% of the salt, and the surface gap is 274 nm on a simple cubic lattice; in a random arrangement the mean gap to the nearest neighbour is about 120 nm, still some 12 Debye lengths. Most double layers therefore do not overlap, but flow and field disturbances decay only as powers of distance. A cell model with zero vorticity at the cell boundary (Kuwabara) lowers the magnitude of the mobility by about 1.6% at 1 vol% and 8% at 5 vol%; with zero shear stress there (Happel) the figures are about 0.1% and 1.6%, so the estimate depends strongly on the cell condition. At 313.15 K, with $\zeta$ held fixed, rough water properties and diffusivities scaled as $T/\eta$, the mobility is $-4.55$, larger by 30%. The lower viscosity alone would give 37%; the lower permittivity takes back about 6% and the temperature itself adds about 1%.

Polishing also releases cobalt. Adding 0.1 mM Co(NO$_3$)$_2$ at fixed $\zeta$, with a rough Co$^{2+}$ diffusivity of $0.7\times10^{-5}$ cm$^2$/s, changes the mobility from $-3.50$ to $-2.98$. In 1.3 mM KNO$_3$, which has the same $\kappa$, it is $-3.56$. The 16% difference between these two is thus not a matter of Debye length. It comes mainly from the valence of Co$^{2+}$: if the ion is given the K$^+$ diffusivity the mobility is still $-3.05$, and its higher drag accounts only for the step from there to $-2.98$. Since $\zeta$ was held fixed, a measured drop in mobility does not by itself show a drop in $\zeta$. Holding $\zeta$ fixed is itself an assumption: it requires the charge inside the slip plane to rise in size from 0.76 to 1.19 µC/cm$^2$. At fixed charge the same equations give $\zeta=-56$ mV and a mobility of $-2.70$ (for 1.3 mM KNO$_3$, $-65$ mV and $-3.37$), with no adsorption. In a real slurry cobalt can also adsorb on silica and change the charge, an effect outside the model. The main computed values are collected in the numerical output.

## Numbers as computed

```
radius 50 nm, zeta -70 mV, KNO3 1.0 mM
T 298.15 K, eps_r 78.5, viscosity 0.89 mPa s
D of K+, NO3-, Co2+: 2.0e-05, 1.9e-05, 7.0e-06 cm2/s
kT/e 25.693 mV; reduced zeta -2.7245
Debye length 9.620 nm; kappa a 5.1976
reduced drag p: K+ 0.2578, NO3- 0.2713
mobility unit eps kT/(eta e): 2.0065 1e-4 cm2/Vs
Low-potential check, reduced zeta 0.01: kappa a, solver, Henry f
     0.1  0.667030  0.667030
     1.0  0.684442  0.684443
    10.0  0.835180  0.835181
   100.0  0.972299  0.972299
deviation from Henry, zeta doubled 0.1 to 0.2: ratio 4.000
problem 1 force coefficient C2: -0.759101
problem 2 force coefficient C2: -1.323140
  same from reciprocity: -1.323140
drag relative to uncharged sphere: 1.01213
reduced mobility M: -1.743035
  from integral -1.743035; one-shot -1.743035
full mobility: -3.4974 1e-4 cm2/Vs = -3.4974e-08 m2/Vs
undistorted ion clouds: -4.3113 1e-4 cm2/Vs
Henry: -4.2441 1e-4 cm2/Vs, f = 0.77635
Smoluchowski: -5.4667 1e-4 cm2/Vs; Hueckel: -3.6445 1e-4 cm2/Vs
apparent zeta by Smoluchowski: -44.78 mV
apparent zeta by Henry: -57.68 mV
Scan: zeta (mV), full mobility, Henry mobility (1e-4 cm2/Vs)
     -25   -1.4792   -1.5157
     -50   -2.7471   -3.0315
    -100   -4.1215   -6.0630
    -150   -4.2423   -9.0945
    -200   -4.0488  -12.1260
    -250   -3.9208  -15.1575
largest |mobility| 4.2770 1e-4 cm2/Vs at -131 mV
with 0.1 mM Co(NO3)2: -2.9789 1e-4 cm2/Vs
  kappa a 5.9262, reduced drag of Co2+ 0.7365
1.3 mM KNO3, equal kappa: -3.5554 1e-4 cm2/Vs
Neglected effects:
diffuse-layer charge: surface -0.7631 uC/cm2
mobile Stern layer, delta 0.1037: -3.0966 1e-4 cm2/Vs
wall field 0.1098 MV/cm; viscosity rise 12.05 %
  (rough viscoelectric coefficient 1e-15 m2/V2)
ion volume fraction at wall (0.6 nm cubes): 0.00198
  same at the mobility maximum: 0.0210
field 20 V/cm: e E a/kT = 0.00389
1 vol% slurry: particle counterions / salt = 0.0475
  mean surface gap 274 nm
at 313.15 K, eps_r 73, viscosity 0.65 mPa s:
  mobility -4.5456 1e-4 cm2/Vs
```
